\section*{Cell lifetime under unequal storage duty}

\subsection*{Cell, premises and conventions}

I take a six-transistor SRAM cell with storage nodes $Q$ and $\bar Q$. The cell stores 1 when $Q$ is at the supply voltage and $\bar Q$ is at ground, and it stores 0 when the two levels are exchanged. The p-channel pull-up $P_L$ connects $Q$ to the supply and has its gate on $\bar Q$. The pull-up $P_R$ connects $\bar Q$ to the supply and has its gate on $Q$. I want the time for which the cell keeps a sufficient noise margin while its pull-ups age, as a function of the fraction of time $p$ spent storing 1.

My premises are these.

\begin{enumerate}
\item The cell is powered throughout and holds either 1 or 0 at every instant. Transitions take no time.
\item A pull-up ages while its gate is at ground and its source is at the supply. The magnitude of its threshold voltage then rises by $\Delta = K s^{n}$, where $s$ is the accumulated stressed time, $K>0$ and $n>0$. Unstressed intervals neither add to the shift nor remove any of it. Both pull-ups have the same $K$ and $n$.
\item Each stored state has its own noise margin. The fresh margins are equal, and $M_0>0$ denotes their excess over the smallest margin that I accept. The margin of state 1 falls by $k\Delta_L$ and that of state 0 by $k\Delta_R$, with one constant $k>0$.
\item The cell has to be able to hold either state, so it fails when the smaller of the two excess margins reaches zero.
\end{enumerate}

Times are in seconds, shifts and margins in volts. Hence $k$ is a pure number and $K$ has the unit $\mathrm{V\,s^{-n}}$.

\subsection*{From stored data to stressed time}

While the cell stores 1, the gate of $P_L$ is at ground and the gate of $P_R$ is at the supply. By premise 2, $P_L$ is stressed and $P_R$ is not. While the cell stores 0, the roles are exchanged. If a fraction $p$ of the elapsed time $t$ was spent storing 1, the stressed times are therefore
\begin{equation}
s_L = p\,t, \qquad s_R = (1-p)\,t .
\label{eq:stress}
\end{equation}
They add up to $t$, because one pull-up is under stress at every instant. Inserting them into the ageing law gives
\begin{equation}
\Delta_L = K (p\,t)^{n}, \qquad \Delta_R = K\,[(1-p)\,t]^{n} .
\label{eq:shifts}
\end{equation}
I treat $p$ as the same number at every $t$ for now. The section on the finite inversion interval replaces this smooth accumulation by the actual sequence of intervals for a static logical bit.

\subsection*{The cell margin}

By premises 3 and 4 the excess margin of the cell is
\begin{equation}
M(t) = \min\left(M_0 - k\Delta_L,\; M_0 - k\Delta_R\right)
     = M_0 - k \max(\Delta_L,\Delta_R) .
\label{eq:min}
\end{equation}
The second form follows because $k$ is positive: the larger shift leaves the smaller margin. The function $s\mapsto K s^{n}$ increases with $s$, so the larger shift belongs to the larger stressed time. I can therefore move the maximum inside the power. With
\begin{equation}
d = \max(p,\,1-p)
\label{eq:d}
\end{equation}
the margin becomes
\begin{equation}
M(t) = M_0 - kK (d\,t)^{n} .
\label{eq:margin}
\end{equation}

\subsection*{Solving for the lifetime}

Since $d\geq 1/2>0$, the right-hand side of (\ref{eq:margin}) is continuous and strictly decreasing. It starts at $M_0>0$ and falls without bound, so it has one zero, at $t=T$. There
\begin{equation}
kK (d\,T)^{n} = M_0 .
\end{equation}
I divide by $kK$ and take the positive $n$-th root, which gives
\begin{equation}
d\,T = S, \qquad S = \left(\frac{M_0}{kK}\right)^{1/n} .
\label{eq:S}
\end{equation}
The quantity $S$ is the stressed time that one pull-up can accumulate before the cell fails. It does not depend on the data. Dividing by $d$ gives the lifetime
\begin{equation}
T(p) = \frac{1}{\max(p,\,1-p)}\left(\frac{M_0}{kK}\right)^{1/n} .
\label{eq:T}
\end{equation}

For static data, $p=0$ or $p=1$, I have $d=1$ and $T=S$. For balanced data, $p=1/2$, I have $d=1/2$ and $T=2S$. Hence
\begin{equation}
\frac{T(1/2)}{T(1)} = 2 .
\label{eq:two}
\end{equation}
The exponent $n$ cancels from this ratio, because the duty enters the ageing law as a factor of the time.

To see that balance is the best choice, I write $p = 1/2+\delta$ with $|\delta|\leq 1/2$. Then $\max(p,1-p) = 1/2+|\delta|$ and
\begin{equation}
T = \frac{2S}{1+2|\delta|} .
\label{eq:delta}
\end{equation}
The largest value is $2S$, reached at $\delta=0$ and nowhere else. The maximum is a kink: a small imbalance of either sign shortens the life by the fraction $2|\delta|$ to first order.

\subsection*{Lifetime and shift respond differently}

The factor 2 applies to time. At a fixed time $t$, the larger shift under balanced data is $K(t/2)^n$, while under static data it is $Kt^n$. Balancing thus multiplies the larger shift by $2^{-n}$. At $t=S$, when the static cell has just failed, the balanced cell retains
\begin{equation}
M(S) = M_0 - kK\left(\frac{S}{2}\right)^{n} = M_0\left(1-2^{-n}\right),
\label{eq:residual}
\end{equation}
where I used $kKS^n=M_0$. This remainder carries the balanced cell through a further time $S$.

I can also ask which excess margin $M_0'$ a static cell would need in order to last for $2S$. Setting $(M_0'/kK)^{1/n} = 2(M_0/kK)^{1/n}$ and raising both sides to the power $n$ gives
\begin{equation}
M_0' = 2^{n} M_0 .
\label{eq:equiv}
\end{equation}

\subsection*{What periodic inversion does to $p$}

In a cache with periodic bit inversion, the cell holds the logical bit during one interval of length $\tau$ and its complement during the next. Let the logical bit be 1 for a fraction $q$ of the time, with the same fraction in the direct and in the inverted intervals. Over whole pairs of intervals, half of the time is direct and contributes $q/2$ to the time share of a physical 1. The other half is inverted and contributes $(1-q)/2$. Therefore
\begin{equation}
p = \frac{q}{2} + \frac{1-q}{2} = \frac12
\label{eq:half}
\end{equation}
for every $q$. Without inversion $p$ would equal $q$, so by (\ref{eq:T}) inversion multiplies the smooth-accumulation lifetime by
\begin{equation}
\frac{T(1/2)}{T(q)} = 2\max(q,\,1-q) .
\label{eq:gain}
\end{equation}
The gain is 2 for static logical data and 1 for logical data that are already balanced.

\subsection*{The finite inversion interval}

Equation (\ref{eq:stress}) spreads the stress evenly over time. With inversion it arrives in blocks, so I check what this changes for a static logical bit. Let the cell start with a physical 1; starting with 0 exchanges the labels $L$ and $R$. Then $P_L$ is stressed in the first, third, fifth interval and so on. The difference $D=s_L-s_R$ rises from 0 to $\tau$ in each of these intervals and returns to 0 in the next one:
\begin{equation}
D(t) = \frac{\tau}{\pi}\arccos\left[\cos\left(\frac{\pi t}{\tau}\right)\right],
\qquad 0\leq D\leq\tau .
\label{eq:D}
\end{equation}
Here $\arccos$ takes values from 0 to $\pi$, which makes $D$ the required triangular wave. Combining $s_L-s_R=D$ with $s_L+s_R=t$ gives
\begin{equation}
s_L(t) = \frac{t+D(t)}{2} .
\label{eq:sL}
\end{equation}
Since $D\geq0$, $P_L$ has at every time at least the stress of $P_R$, and the cell fails when $s_L$ first reaches $S$.

I split the allowed stress as
\begin{equation}
S = m\tau + r, \qquad m = \left\lceil \frac{S}{\tau}\right\rceil - 1, \qquad 0<r\leq\tau .
\label{eq:split}
\end{equation}
After $m$ full pairs of intervals the time is $2m\tau$ and $s_L=m\tau$. The next interval stresses $P_L$ again, and the missing amount $r$ accumulates within it. The failure time is
\begin{equation}
t_{\mathrm f} = 2m\tau + r = 2S - r ,
\label{eq:tf}
\end{equation}
and hence
\begin{equation}
2S-\tau \;\leq\; t_{\mathrm f} \;<\; 2S .
\label{eq:bounds}
\end{equation}
The block structure costs at most one inversion interval of life. As $\tau/S$ tends to zero, $t_{\mathrm f}/S$ tends to 2, in agreement with (\ref{eq:two}). If $\tau\geq S$, then $m=0$ and $t_{\mathrm f}=S$: the cell fails before its first inversion can help.

\subsection*{Numerical illustration: cache with periodic bit inversion}

I use a model cell that holds a static logical bit. Let $t_0$ be one year and let $A = K t_0^{\,n}$ be the shift after one year of uninterrupted stress. Then (\ref{eq:S}) reads
\begin{equation}
\frac{S}{t_0} = \left(\frac{M_0}{kA}\right)^{1/n} .
\end{equation}
My assumed parameters are $A=40$ mV, $n=0.2$, $k=0.5$ and an excess margin $M_0=30$ mV. The inversion interval is set to $\tau=0.01\,t_0$.

Without inversion, $p=1$ and the lifetime is
\begin{equation}
T(1) = S = 7.59\ \text{years}.
\end{equation}
With inversion, $p=1/2$ and (\ref{eq:T}) gives
\begin{equation}
T(1/2) = 2S = 15.2\ \text{years}.
\end{equation}

For the finite interval, (\ref{eq:split}) gives $m=759$ and $r=0.375\,\tau$. The failure time (\ref{eq:tf}) is then $t_{\mathrm f}=15.184$ years, against $2S=15.188$ years for smooth accumulation.

At the moment when the static cell fails, inversion has multiplied the larger threshold shift by $2^{-n}=0.871$, and by (\ref{eq:residual}) the inverted cell still has an excess margin of $3.88$ mV in the smooth model. By (\ref{eq:equiv}), a static cell would need an initial excess margin of $34.5$ mV instead of $30$ mV to reach the life $2S$. For this model cell, periodic inversion therefore buys the same smooth-model lifetime as $4.46$ mV of additional initial margin.